# Why in-plane impedance of thin films often hides grain-boundary arcs: a numerical check

```python
"""
Result under test: a film with grain (Rg, Cg) and boundary (Rb, Cb) elements
in series, shunted by a lossless stray capacitance Cs, has two relaxations
if tau_g and tau_b differ. For Cs >> Cb the fast one has a small weight,
    R2/R1 = g b D^2 / u1^2  ->  g b^3 (Cb/Cs)^2 (1 - tau_g/tau_b)^2,
where R = Rg + Rb, g = Rg/R, b = Rb/R, tau_g = Rg Cg, tau_b = Rb Cb,
D = tau_b - tau_g, theta = g tau_b + b tau_g, and u1 is the positive root of
    u^2 - [R Cs + (b - g) D] u - g b D^2 = 0,  with tau = theta + u.
Capacitances are evaluated in atomic units and converted to farads.
Material inputs are rough typical values for doped ceria on sapphire.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipk, ellipkm1

BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE = sc.physical_constants["Hartree energy"][0]
FARAD_PER_AU = sc.e**2 / HARTREE

# Inputs in SI units
temperature = 573.0
thickness, grain, boundary = 200e-9, 40e-9, 2e-9
gap, strip, width = 0.5e-3, 1.0e-3, 5.0e-3
eps_film, eps_sub = 25.0, 10.0
sigma_g, sigma_b = 2e-2, 5e-4          # S/m
substrate_height = 0.5e-3
fraction = boundary / grain
area = width * thickness


def film_elements(length, section):
    """Series brick-layer elements Rg, Cg, Rb, Cb in ohm and farad."""
    rg = (1 - fraction) * length / (sigma_g * section)
    rb = fraction * length / (sigma_b * section)
    geometric = eps_film * (section / BOHR**2) / (4*np.pi * length / BOHR)
    cg = FARAD_PER_AU * geometric / (1 - fraction)
    cb = FARAD_PER_AU * geometric / fraction
    return rg, cg, rb, cb


def elliptic_ratio(k):
    return ellipkm1(k**2) / ellipk(k**2)


def stray_capacitance(length):
    """Coplanar strips between air and a thick substrate."""
    k = length / (length + 2*strip)
    au = (eps_sub + 1) / (8*np.pi) * elliptic_ratio(k) * width / BOHR
    return FARAD_PER_AU * au


def film_impedance(omega, elements):
    rg, cg, rb, cb = elements
    return rg/(1 + 1j*omega*rg*cg) + rb/(1 + 1j*omega*rb*cb)


def total_impedance(omega, elements, cs):
    return 1 / (1j*omega*cs + 1/film_impedance(omega, elements))


def arcs_formula(elements, cs):
    """Derived closed form: tau1, tau2, R1, R2."""
    rg, cg, rb, cb = elements
    r = rg + rb
    g, b = rg/r, rb/r
    diff = rb*cb - rg*cg
    theta = g*rb*cb + b*rg*cg
    c = r*cs + (b - g)*diff
    u1 = 0.5*(c + np.sqrt(c*c + 4*g*b*diff**2))
    ratio = g*b*diff**2 / u1**2
    return theta + u1, theta - g*b*diff**2/u1, r/(1+ratio), r*ratio/(1+ratio)


def arcs_eigenmodes(elements, cs):
    """Independent road: decay modes of the two-node network."""
    rg, cg, rb, cb = elements
    gmat = np.array([[1/rg, -1/rg], [-1/rg, 1/rg + 1/rb]])
    cmat = np.array([[cg + cs, -cg], [-cg, cg + cb]])
    rate, vec = eigh(gmat, cmat)
    weight = vec[0]**2 / rate
    return 1/rate[0], 1/rate[1], weight[0], weight[1]


def count_maxima(z):
    y = -z.imag
    return int(np.sum((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])))


elements = film_elements(gap, area)
Rg, Cg, Rb, Cb = elements
R = Rg + Rb
g, b = Rg/R, Rb/R
tau_g, tau_b = Rg*Cg, Rb*Cb
D = tau_b - tau_g
theta = g*tau_b + b*tau_g
Cs = stray_capacitance(gap)
omega = np.logspace(2, 10, 4001)

# Film circuit against an explicit series sum over slabs of random grain size
rng = np.random.default_rng(7)
n_grains = int(round(gap / grain))
sizes = rng.uniform(0.5, 1.5, n_grains)
sizes *= (gap - n_grains*boundary) / sizes.sum()
for w in (1e4, 2e6, 1e8):
    y_grain = sigma_g + 1j*w*sc.epsilon_0*eps_film
    y_bound = sigma_b + 1j*w*sc.epsilon_0*eps_film
    slabs = np.sum(sizes/(y_grain*area)) + n_grains*boundary/(y_bound*area)
    assert abs(slabs/film_impedance(w, elements) - 1) < 1e-6

# Two-arc closed form against eigenmodes, from weak to strong stray coupling
for factor in (0.0, 0.01, 0.3, 1.0, 10.0, 300.0):
    exact = np.array(arcs_eigenmodes(elements, factor*Cb))
    closed = np.array(arcs_formula(elements, factor*Cb))
    assert np.allclose(exact, closed, rtol=1e-6, atol=0)


def weight_law(cs):
    return g*b**3*(Cb/cs)**2*(1 - tau_g/tau_b)**2


m = arcs_eigenmodes(elements, 1000*Cb)
assert abs(m[3]/m[2]/weight_law(1000*Cb) - 1) < 0.01

tau1, tau2, R1, R2 = arcs_eigenmodes(elements, Cs)
C_app = tau1 / R
assert abs(C_app/(Cs + b*b*Cb + g*g*Cg) - 1) < 1e-3
eps_app = C_app * gap / (sc.epsilon_0 * area)

# Spectra with and without the stray path
Z = total_impedance(omega, elements, Cs)
peaks_without = count_maxima(total_impedance(omega, elements, 0.0))
peaks_with = count_maxima(Z)
assert peaks_without == 2 and peaks_with == 1
low, high = np.log(1e-4), np.log(10.0)
assert count_maxima(total_impedance(omega, elements, 1e-4*Cb)) == 2
assert count_maxima(total_impedance(omega, elements, 10*Cb)) == 1
for _ in range(40):
    mid = 0.5*(low + high)
    if count_maxima(total_impedance(omega, elements, np.exp(mid)*Cb)) == 2:
        low = mid
    else:
        high = mid
merge_ratio = np.exp(low)


def gap_for_ratio(target):
    def mismatch(log_gap):
        length = np.exp(log_gap)
        return np.log(stray_capacitance(length)
                      / film_elements(length, area)[3] / target)
    return np.exp(brentq(mismatch, np.log(1e-10), np.log(1e-2)))


gap_equal, gap_merge = gap_for_ratio(1.0), gap_for_ratio(merge_ratio)

# Conductance and loss tangent from the full complex admittance
Y = 1/Z
law_G = (1 + g*b*D**2*omega**2/(1 + omega**2*theta**2)) / R
assert np.allclose(Y.real, law_G, rtol=1e-6, atol=0)
tan_peak = np.max((Y.real - 1/R)/Y.imag)
tan_law = g*b*D**2/(2*theta*R*Cs)
assert abs(tan_peak/tan_law - 1) < 0.05

# Current through the film, same materials, rough 1 pF fixture in parallel
fixture = 1e-12
pad_area = 1e-7
through = film_elements(thickness, pad_area)
through_peaks = count_maxima(total_impedance(omega, through, fixture))
assert through_peaks == 2


class SheetOnSubstrate:
    """Boundary elements: two electrodes joined by a film of sheet impedance."""

    def __init__(self, n_el, n_film):
        def graded(start, end, n):
            return start + (end-start)*(1-np.cos(np.linspace(0, np.pi, n+1)))/2
        half = gap/2
        edges = np.concatenate([graded(-half-strip, -half, n_el)[:-1],
                                graded(-half, half, n_film)[:-1],
                                graded(half, half+strip, n_el)])
        scale = gap + 2*strip
        x = edges/scale
        a, c = x[:-1], x[1:]

        def second_integral(d):
            size = np.abs(d)
            return d*d*(0.5*np.log(np.where(size > 0, size, 1.0)) - 0.75)
        total = (second_integral(c[:, None]-a) - second_integral(a[:, None]-a)
                 - second_integral(c[:, None]-c) + second_integral(a[:, None]-c))
        mean_eps = sc.epsilon_0*(1 + eps_sub)/2
        pot = -total/np.outer(c-a, c-a)/(2*np.pi*mean_eps*width)
        n = len(a)
        self.film = np.arange(n_el, n_el+n_film)
        self.left = np.arange(n_el)
        self.elec = np.r_[self.left, np.arange(n_el+n_film, n)]
        self.v_el = np.r_[np.full(n_el, 0.5), np.full(n_el, -0.5)]
        charge = np.linalg.solve(pot[np.ix_(self.elec, self.elec)], self.v_el)
        self.bare = charge[:n_el].sum()
        self.cap = np.linalg.inv(pot)
        mids = 0.5*(edges[:-1]+edges[1:])[self.film]
        self.link = 1/np.diff(np.r_[-half, mids, half])
        self.lap = (np.diag(self.link[:-1]+self.link[1:])
                    - np.diag(self.link[1:-1], 1) - np.diag(self.link[1:-1], -1))

    def admittance(self, frequencies, z_film):
        cff = self.cap[np.ix_(self.film, self.film)]
        cfe = self.cap[np.ix_(self.film, self.elec)] @ self.v_el
        clf = self.cap[np.ix_(self.left, self.film)].sum(axis=0)
        cle = (self.cap[np.ix_(self.left, self.elec)] @ self.v_el).sum()
        source = np.zeros(len(self.film))
        source[0], source[-1] = 0.5*self.link[0], -0.5*self.link[-1]
        result = []
        for w, z in zip(frequencies, z_film):
            per_length = z/gap
            phi = np.linalg.solve(1j*w*cff + self.lap/per_length,
                                  source/per_length - 1j*w*cfe)
            result.append(1j*w*(clf @ phi + cle)
                          + (0.5-phi[0])*self.link[0]/per_length)
        return np.array(result)


sheet = SheetOnSubstrate(80, 120)
assert abs(sheet.bare/Cs - 1) < 0.01
w_sheet = np.logspace(2, 8, 401)
Z_full = 1/sheet.admittance(w_sheet, film_impedance(w_sheet, elements))
Z_plain = 1/sheet.admittance(w_sheet, np.full(len(w_sheet), R))
assert abs(Z_full[0]/R - 1) < 0.01
assert count_maxima(Z_full) == 1
top = np.argmax(-Z_full.imag)
sheet_height = -Z_full[top].imag/R
sheet_freq = w_sheet[top]/(2*np.pi)
lumped_freq = omega[np.argmax(-Z.imag)]/(2*np.pi)
assert 0.45 < sheet_height < 0.5001
assert abs(sheet_freq/lumped_freq - 1) < 0.15
film_difference = np.max(np.abs(Z_full-Z_plain))/R
assert film_difference < 0.02


def single_arc_error(log_tau):
    return np.max(np.abs(Z_plain/R - 1/(1+1j*w_sheet*np.exp(log_tau))))


fit = minimize_scalar(single_arc_error, method="bounded",
                      bounds=(np.log(R*Cs)-0.5, np.log(R*Cs)+0.5))
assert fit.fun > R2/R
w_probe = np.array([1/theta])
G_full = R*sheet.admittance(w_probe, film_impedance(w_probe, elements))[0].real
G_plain = R*sheet.admittance(w_probe, np.array([R]))[0].real
G_lumped = R*(1/total_impedance(1/theta, elements, Cs)).real
coarse = SheetOnSubstrate(40, 60)
G_coarse = R*coarse.admittance(w_probe,
                               film_impedance(w_probe, elements))[0].real
assert abs(G_coarse/G_full - 1) < 0.05
assert G_full > G_plain > 0.999

# Rough estimates for other neglected effects. The side-wall term is direct
# conduction only; in cubic grains the net effect of the side walls is a
# resistance about 5 % higher.
q = np.pi/(4*substrate_height)
k_slab = np.tanh(q*gap)/np.tanh(q*(gap+2*strip))
k_open = gap/(gap+2*strip)
C_slab = sc.epsilon_0*width*(elliptic_ratio(k_open)
                             + (eps_sub-1)/2*elliptic_ratio(k_slab))
C_chuck = sc.epsilon_0*eps_sub*width*strip/substrate_height/2
substrate_tan, substrate_sigma = 1e-3, 1e-10
loss_share = substrate_tan*eps_sub/(eps_sub+1)/tan_peak
leak = substrate_sigma*width*elliptic_ratio(k_open)/2*R
sigma_eff = gap/(R*area)
side_path = fraction*sigma_b/sigma_eff
interface_cap = 0.1*width*thickness/2
f_electrode = 1/(2*np.pi*R*interface_cap)
drive = 0.1
boundary_energy = b*drive/n_grains
thermal_energy = sc.k*temperature/sc.e


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("temperature", temperature, "K")
show("film thickness", thickness*1e9, "nm")
show("grain period", grain*1e9, "nm")
show("boundary width", boundary*1e9, "nm")
show("electrode gap", gap*1e3, "mm")
show("electrode strip width", strip*1e3, "mm")
show("film width", width*1e3, "mm")
print(f"permittivity film, substrate: {eps_film:g}, {eps_sub:g}")
print(f"conductivity grain, boundary: {sigma_g/100:.3g}, {sigma_b/100:.3g} S/cm")
print(f"Rg, Rb, R: {Rg/1e6:.2f}, {Rb/1e6:.2f}, {R/1e6:.2f} Mohm")
print(f"shares g, b: {g:.4f}, {b:.4f}")
print(f"Cg, Cb, Cs: {Cg*1e15:.4f}, {Cb*1e15:.3f}, {Cs*1e15:.1f} fF")
show("Cs in atomic units", Cs/FARAD_PER_AU, "a.u.")
show("K(k')/K(k)", elliptic_ratio(k_open))
show("Cs from boundary elements", sheet.bare*1e15, "fF")
show("Cs/Cb", Cs/Cb)
print(f"tau_g, tau_b, theta: {tau_g*1e6:.5f}, {tau_b*1e6:.4f}, {theta*1e6:.4f} us")
print(f"bare film arcs: {1/(2e3*np.pi*tau_b):.1f}, {1/(2e3*np.pi*tau_g):.0f} kHz")
print(f"tau1, tau2 with Cs: {tau1*1e6:.3f}, {tau2*1e6:.4f} us")
print(f"R1, R2 with Cs: {R1/1e6:.3f}, {R2/1e6:.6f} Mohm")
print(f"R2/R1 exact, large-Cs law: {R2/R1:.3e}, {weight_law(Cs):.3e}")
print(f"maxima without, with Cs: {peaks_without}, {peaks_with}")
show("main arc frequency, lumped", lumped_freq/1e3, "kHz")
show("apparent capacitance", C_app*1e15, "fF")
show("apparent film permittivity", eps_app)
show("Cs/Cb where second maximum vanishes", merge_ratio, "", 3)
show("gap for Cs = Cb", gap_equal*1e6, "um", 3)
show("formal gap for second maximum", gap_merge*1e6, "um", 3)
print(f"peak excess loss, law: {tan_peak*1e3:.3f}, {tan_law*1e3:.3f} mrad")
show("frequency 1/(2 pi theta)", 1/(2e3*np.pi*theta), "kHz")
show("through-film pad area", pad_area*1e6, "mm2")
show("through-film R", through[0]+through[2], "ohm")
show("through-film Cb", through[3]*1e12, "pF")
show("through-film stray/Cb (1 pF stray)", fixture/through[3], "", 3)
print(f"through-film maxima: {through_peaks}")
show("distributed arc height/R", sheet_height)
show("distributed arc frequency", sheet_freq/1e3, "kHz")
show("max change, grains+boundaries vs plain R", film_difference, "of R", 3)
show("plain sheet misfit to one arc", fit.fun, "of R", 3)
print(f"R Re Y at 1/theta, lumped: {G_lumped:.3f}")
print(f"same, sheet full, plain: {G_full:.3f}, {G_plain:.3f}")
show("substrate thickness", substrate_height*1e3, "mm")
show("finite/thick substrate Cs estimate", C_slab/Cs, "", 3)
show("strip-chuck-strip parallel-plate estimate", C_chuck*1e15, "fF", 3)
show("Cs/Cb with 1 pF fixture added", (Cs+fixture)/Cb, "", 3)
show("substrate loss/film excess (tan 0.001)", loss_share, "", 3)
show("substrate leakage/film (1e-12 S/cm)", leak, "", 2)
show("direct conduction, one set of side walls/film", side_path, "", 2)
show("electrode corner (10 uF/cm2, edge only)", f_electrode, "Hz", 2)
print(f"boundary drive at 0.1 V, kT: {boundary_energy:.2e}, {thermal_energy:.4f} eV")
print("finished without a failed check")
```

Printed output:

```
temperature: 573 K
film thickness: 200 nm
grain period: 40 nm
boundary width: 2 nm
electrode gap: 0.5 mm
electrode strip width: 1 mm
film width: 5 mm
permittivity film, substrate: 25, 10
conductivity grain, boundary: 0.0002, 5e-06 S/cm
Rg, Rb, R: 23.75, 50.00, 73.75 Mohm
shares g, b: 0.3220, 0.6780
Cg, Cb, Cs: 0.4660, 8.854, 462.8 fF
Cs in atomic units: 7.86e+07 a.u.
K(k')/K(k): 1.901
Cs from boundary elements: 462.8 fF
Cs/Cb: 52.27
tau_g, tau_b, theta: 0.01107, 0.4427, 0.1501 us
bare film arcs: 359.5, 14380 kHz
tau1, tau2 with Cs: 34.436, 0.1489 us
R1, R2 with Cs: 73.747, 0.002552 Mohm
R2/R1 exact, large-Cs law: 3.460e-05, 3.492e-05
maxima without, with Cs: 2, 1
main arc frequency, lumped: 4.611 kHz
apparent capacitance: 466.9 fF
apparent film permittivity: 2.637e+04
Cs/Cb where second maximum vanishes: 0.0641
gap for Cs = Cb: 3.72 um
formal gap for second maximum: 0.17 um
peak excess loss, law: 3.951, 3.971 mrad
frequency 1/(2 pi theta): 1061 kHz
through-film pad area: 0.1 mm2
through-film R: 295 ohm
through-film Cb: 2214 pF
through-film stray/Cb (1 pF stray): 0.000452
through-film maxima: 2
distributed arc height/R: 0.4982
distributed arc frequency: 4.434 kHz
max change, grains+boundaries vs plain R: 0.00423 of R
plain sheet misfit to one arc: 0.00294 of R
R Re Y at 1/theta, lumped: 1.903
same, sheet full, plain: 2.797, 1.736
substrate thickness: 0.5 mm
finite/thick substrate Cs estimate: 0.641
strip-chuck-strip parallel-plate estimate: 443 fF
Cs/Cb with 1 pF fixture added: 165
substrate loss/film excess (tan 0.001): 0.23
substrate leakage/film (1e-12 S/cm): 3.5e-05
direct conduction, one set of side walls/film: 0.0037
electrode corner (10 uF/cm2, edge only): 43 Hz
boundary drive at 0.1 V, kT: 5.42e-06, 0.0494 eV
finished without a failed check
```
